\section*{Zero-point gap renormalization in GW: mode sums and one special displacement}

\section{The decision: many displaced cells or one}

Suppose the GW gap of a crystal with fixed nuclei is converged and its zero-point renormalization (ZPR) is wanted. One route displaces a supercell along every normal mode and repeats the GW calculation each time. The other displaces all modes at once, with chosen signs, and runs GW once. The second is justified if the couplings between different modes cancel. This note derives that condition, the size of what is left, and the checks that reveal a failure.

The nuclei are harmonic and the electrons adiabatic: a quasiparticle energy $E$ is computed for frozen nuclei and then averaged. Nonadiabatic effects and anharmonic phonons are left out. Algebra is in atomic units. A periodic supercell has $N$ primitive cells, and atom $I$ of mass $M_I$ is displaced by
\begin{equation}
u_I=M_I^{-1/2}\sum_\nu e_{I\nu}x_\nu ,\qquad \sum_I e_{I\nu}e_{I\mu}=\delta_{\nu\mu}.
\end{equation}
Free translations of the whole crystal are omitted.

\section{The quadratic average and its finite differences}

The ground state of one mode is proportional to $e^{-\omega_\nu x_\nu^2/2}$. Its probability density, proportional to $e^{-\omega_\nu x_\nu^2}$, is a Gaussian of variance
\begin{equation}
\sigma_\nu^2=\frac{1}{2\omega_\nu}.
\end{equation}
The full ground state is a product over modes, so $\langle x_\nu\rangle=0$ and $\langle x_\nu x_\mu\rangle=\delta_{\nu\mu}\sigma_\nu^2$. Expand a nondegenerate band edge, or a gap, as
\begin{equation}
E(x)=E_0+\sum_\nu g_\nu x_\nu+\tfrac12\sum_{\nu\mu}h_{\nu\mu}x_\nu x_\mu+\dots
\end{equation}
Averaging removes the linear and mixed terms:
\begin{equation}
\mathrm{ZPR}=\tfrac12\sum_\nu h_{\nu\nu}\sigma_\nu^2. \label{zpr}
\end{equation}

At temperature $T$ only the variance changes. The mean potential energy $\tfrac12\omega^2\langle x^2\rangle$ is half the mean energy $\omega(n+\tfrac12)$, with $n$ the Bose occupation. Hence $\sigma^2=(2n+1)/(2\omega)$, and the formulas below hold with this $\sigma$. The estimates in powers of $N$ assume that $\sigma$ stays bounded. For free acoustic modes at $T>0$ it grows as $1/q$ at small $q$, and the decline with $N$ can be slower.

For a step $\lambda\sigma_\nu$ along one mode the odd orders cancel in the central difference, and
\begin{equation}
\frac{E(\lambda\sigma_\nu)+E(-\lambda\sigma_\nu)-2E_0}{2\lambda^2}
=\tfrac12h_{\nu\nu}\sigma_\nu^2+\frac{\lambda^2\sigma_\nu^4}{24}\frac{\partial^4E}{\partial x_\nu^4}+\dots \label{fd}
\end{equation}
If each energy carries an error of at most $\delta$, the left side is wrong by at most $4\delta/(2\lambda^2)=2\delta/\lambda^2$. At $\lambda=0.02$ this is $5000\,\delta$, so small steps need tightly converged energies.

With a Hartree--Fock start, $E$ solves $E=\varepsilon(x)+\Sigma_c(E,x)$. Differentiating gives
\begin{equation}
\frac{dE}{dx}=\frac{\partial_x\varepsilon+\partial_x\Sigma_c}{1-\partial_E\Sigma_c}.
\end{equation}
The self-energy therefore contributes its own response to the displacement. Orbitals and screening must be recomputed at each geometry; a fixed self-energy would drop $\partial_x\Sigma_c$.

\section{What translation symmetry leaves}

For a wavevector $q$ not equivalent to $-q$, each branch $j$ has two real waves, with coordinates $c_j$ and $s_j$. Combine them in $z_j=c_j-is_j$. The displacement in the cell at $R$ is
\begin{equation}
u_\kappa(R)=\sqrt{\frac{2}{NM_\kappa}}\;\mathrm{Re}\left[z_j\,e_{\kappa j}(q)\,e^{iqR}\right].
\end{equation}
Shifting the pattern by a lattice vector $a$ multiplies $z_j$ by $e^{-iqa}$ and cannot change the energy of a nondegenerate edge. A product of amplitudes thus survives in $E$ only if its wavevectors add to a reciprocal lattice vector. Linear terms need $q=0$, and quadratic terms pair $q$ with $-q$.

For one such pair the quadratic energy is $\tfrac12\sum_{jj'}H_{jj'}z_j^*z_{j'}$ with $H$ Hermitian. The diagonal part, $\tfrac12H_{jj}(c_j^2+s_j^2)$, shows that the two waves have equal curvature and no mixed term. Since
\begin{equation}
z_1^*z_2=(c_1+is_1)(c_2-is_2)=c_1c_2+s_1s_2+i(s_1c_2-c_1s_2),
\end{equation}
the coupling of two branches is
\begin{equation}
\mathrm{Re}(H_{12}z_1^*z_2)=\mathrm{Re}H_{12}\,(c_1c_2+s_1s_2)-\mathrm{Im}H_{12}\,(s_1c_2-c_1s_2). \label{cross}
\end{equation}

The size of these terms follows from two facts. A normalized mode moves each atom by an amount of order $N^{-1/2}$, and an extended edge state has weight $1/N$ in each cell. Local responses, summed over cells, give $g=O(N^{-1/2})$ at $q=0$ and $H=O(1/N)$, provided the lattice sums converge.

\section{One displacement}

Set $x_\nu=S_\nu\sigma_\nu$ with $S_\nu=\pm1$. Because $S_\nu^2=1$, the diagonal quadratic terms reproduce (\ref{zpr}) for any signs. The signs must deal with (\ref{cross}). Take two branches and give both waves of a branch the same sign: $r_q$ for branch 1 and $r_qt_q$ for branch 2. Then $s_1c_2-c_1s_2=0$, while $c_1c_2+s_1s_2=2t_q\sigma_1\sigma_2$, because $r_q^2=1$.

\subsection{A chain}

Let $n=0,\dots,m$ with $m=N/2$ label the wavevectors from the zone centre to the boundary, and write $F_n=N\,\mathrm{Re}H_{12}\sigma_1\sigma_2$. The end points have one wave per branch, so the remainder with $t_n=(-1)^n$ is
\begin{equation}
R_N=\frac1N\left[F_0+2\sum_{n=1}^{m-1}(-1)^nF_n+(-1)^mF_m\right]. \label{rem}
\end{equation}
The partial sums $A_n=\sum_{k\le n}(-1)^k$ are 0 or 1. Summation by parts gives
\begin{equation}
\sum_{n=0}^m(-1)^nF_n=A_mF_m+\sum_{n=0}^{m-1}A_n(F_n-F_{n+1}),
\end{equation}
whose magnitude is at most $\sup|F|+V$, with $V=\sum_n|F_{n+1}-F_n|$. The bracket in (\ref{rem}) is twice this sum minus its two end terms, hence
\begin{equation}
|R_N|\le\frac{4\sup|F|+2V}{N}. \label{bound}
\end{equation}
If $\sup|F|$ and $V$ stay bounded as $N$ grows, the remainder is $O(1/N)$. With equal signs, $t_n=1$, it tends instead to the zone average of $F$, which is in general not zero.

The relative phase of two polarization vectors is arbitrary at each $q$, and $F$ changes with it; for real vectors the phase is a sign, and $F$ changes sign. It must be fixed smoothly along $q$. Phases taken straight from a diagonalization routine can undo the alternation.

\subsection{More branches and three dimensions}

For $b$ branches, take $b$ rows of a $2^p\times2^p$ Hadamard matrix, $2^p\ge b$, as sign patterns on blocks of $2^p$ successive wavevectors. Two different rows are orthogonal, so within a block $F$ may be replaced by its deviation from its first value. The block sum is then at most $2^p$ times the variation of $F$ in the block. An incomplete last block adds at most $2^p\sup|F|$. For two branches the rows $(+,+)$ and $(+,-)$ give back the alternation.

On a three-dimensional grid with $L=N^{1/3}$ points per direction, apply the pattern along lines. There are of order $L^2$ lines, each with a bounded sum, and the total is divided by $N=L^3$. Bounded variation alone therefore gives $O(N^{-1/3})$. For two branches, a closed line of even length and a twice differentiable periodic $F$, more can be said. Shifting $n$ by one reverses the alternating sum, so
\begin{equation}
\sum_n(-1)^nF_n=\tfrac14\sum_n(-1)^n(2F_n-F_{n+1}-F_{n-1}).
\end{equation}
This has $L$ terms of order $L^{-2}$, and the remainder improves to $O(N^{-2/3})$.

Random Gaussian displacements set the standard of comparison. The diagonal part of the quadratic energy has variance $\tfrac14\sum_\nu h_{\nu\nu}^2\,(2\sigma_\nu^4)$, a sum of $O(N)$ terms of order $N^{-2}$. Couplings at equal $q$ scale alike. One random configuration thus scatters by $O(N^{-1/2})$, and the designed signs improve on this when $F$ is smooth enough.

\subsection{The common sign and the linear term}

The sign $r_q$ drops out of $R_N$ but shapes the pattern in real space. If all signs agree, about $N/2$ waves of amplitude $\sqrt{2/N}\,\sigma$ add up at one place, and the displacement there grows as $\sqrt N$. Higher orders in $E$ are then no longer controlled.

Rudin--Shapiro signs avoid this: $r_n=-1$ when the binary form of $n$ contains an odd number of adjacent pairs 11. On blocks of length $2^k$ the sums $P_k=\sum_n r_ne^{in\theta}$ and their partners $Q_k$ obey
\begin{equation}
P_{k+1}=P_k+e^{i2^k\theta}Q_k,\qquad Q_{k+1}=P_k-e^{i2^k\theta}Q_k,
\end{equation}
with $P_0=Q_0=1$. Therefore $|P_{k+1}|^2+|Q_{k+1}|^2=2(|P_k|^2+|Q_k|^2)$, and $|P_k|\le\sqrt2\,2^{k/2}$. A sum of general length $m$ splits into such blocks of decreasing size, so it is $O(\sqrt m)$. The alternation of branch 2 merely shifts $\theta$ by $\pi$. With amplitudes of bounded variation in $q$, the factor $\sqrt{2/N}$ then keeps every displacement in the chain bounded. The same is not shown here for a three-dimensional grid.

A linear term at $q=0$ contributes $O(N^{-1/2})$ to a single run. Averaging the runs at $+x$ and $-x$ cancels it, together with all other odd orders.

\section{Procedure and cost}

\begin{verbatim}
input: supercell, phonons (omega, e), GW settings
for each q, one of each pair (q,-q):
    order the branches; fix polarization phases smoothly
    r = Rudin-Shapiro sign of q
    for each branch j:
        S = r * pattern[j][q]        # orthogonal patterns
        for each real wave of (q,j):
            u += S * sigma * e / sqrt(M)
E0 = quasiparticle gap at u = 0
Ep = quasiparticle gap at +u
Em = quasiparticle gap at -u         # recommended
ZPR = (Ep + Em)/2 - E0
check 1: repeat with lambda*u, divide by lambda^2
check 2: repeat in a larger supercell
check 3: repeat with the signs of one branch reversed
\end{verbatim}

Checks 1 and 2 do not expose a wrong sign pattern: the remainder it leaves is quadratic in the displacement and can tend to a constant as the cell grows. Check 3 does, for the couplings of the reversed branch. Reversing one branch reverses its couplings to all others and leaves the remaining couplings untouched, so with more than two branches several reversals are needed. For two branches, half the change in the quadratic energy is therefore the remainder, and the average of the two runs is free of it.

In a fixed supercell with $b$ branches, central differences need $2bN$ displaced calculations, against one or two here. Symmetry narrows the gap: one wave per $(q,j)$ suffices, and a single step suffices where $E$ is even. A mode at a given $q$ can also be treated in the smallest cell that contains both the wave and the band edge. The saving should be judged against that alternative.

The signal also differs. At full amplitude the special displacement shifts the gap by the whole ZPR, whereas one mode shifts it by a fraction of order $1/N$. Numerical noise that hides a single mode may be harmless for the collective displacement. Check 1 at small $\lambda$ loses this advantage.

\section{A chain treated with G0W0}

\subsection{Model}

The example is a ring with alternating sites A and B, one electron per site and round parameters. With $s_i=e^{-\beta(u_{i+1}-u_i)}$, the hopping is $-ts_i$ and the site energy is $\varepsilon_i+f_i(s_i+s_{i-1}-2)$. Here $t=1.5$ eV, $\beta=1.5$ \AA$^{-1}$, $\varepsilon=\mp1.5$ eV and $f=-1.0,\,0.5$ eV for A and B. The repulsion $v_{ij}$ is 3.0 eV on a site and 1.0 eV between neighbours, and does not change with displacement. The masses are 40 and 20 u. Neighbours are joined by springs of 8 eV/\AA$^2$, and each atom is pinned by 2 eV/\AA$^2$. These force constants are inputs, not derived from the electrons.

Each geometry gets a self-consistent Hartree--Fock calculation. For occupied--empty pairs with energy differences $D$ and direct Coulomb elements $K$, the singlet RPA matrices are $A=D+2K$ and $B=2K$. Then $A-B=D$, $A+B=D+4K$, and the excitation energies $\Omega_s$ follow from
\begin{equation}
D^{1/2}(D+4K)D^{1/2}Z_s=\Omega_s^2Z_s .
\end{equation}
With $w_{nm}^s$ the Coulomb element between the orbital product $nm$ and the transition density $D^{1/2}Z_s\Omega_s^{-1/2}$,
\begin{equation}
\Sigma_{c,n}(E)=2\sum_{ms}\frac{(w_{nm}^s)^2}{E-\varepsilon_m+\eta_m\Omega_s},
\end{equation}
where $\eta_m=+1$ for occupied and $-1$ for empty orbitals. Evaluated at mid-gap for the valence edge of 8 cells, this sum and an independent integral along the imaginary axis both give 0.08334 eV. Off-diagonal self-energy elements, vertex corrections and self-consistency in GW are left out.

Each band edge lies on one sublattice: at the zone boundary the hopping amplitudes from the two neighbours of a site cancel. Inversion about an atom reverses the $q=0$ coordinates and leaves the nondegenerate edge in place, so $E$ is even in them and the linear term vanishes. The largest linear term found for 8 cells is $2\times10^{-13}$ eV, which is numerical noise.

\subsection{Mode sum and remainder}

Phonon energies run from 0.017 to 0.073 eV, and the rms displacements are 0.040 \AA\ (A) and 0.046 \AA\ (B). For 24 cells the valence edge rises by 0.0265 eV and the conduction edge falls by 0.0132 eV:
\begin{equation}
\mathrm{ZPR}=-0.0132-0.0265=-0.0398\ \mathrm{eV}=-1.46\times10^{-3}\ \mathrm{hartree},
\end{equation}
where the sum was formed before rounding. The gap at rest is 3.427 eV. Hartree--Fock alone gives a ZPR of $-0.0372$ eV, so the correlation self-energy enlarges it by 7\%.

The small-amplitude special displacement gives $-0.0403$ eV, a remainder of $-0.0006$ eV or 1.4\% of the mode sum. With equal branch signs the remainder is $+0.0067$ eV, or 17\%. For 8 cells the remainders are $-0.00168$ and $+0.00558$ eV. Both were also assembled from separately computed mixed derivatives, and agree to the digits shown. This tests (\ref{rem}) itself, not just its decline.

For $N=8,12,16,24$ the product $NR_N$ is $-0.0134$, $-0.0142$, $-0.0141$ and $-0.0138$ eV, close to a $1/N$ law. The equal-sign remainder approaches its limit with nearly the same slope: from 16 to 24 cells it grows by 0.000286 eV while $1/N$ falls by $1/48$, a slope of $-0.0137$ eV.

An isolated jump of $F$ at $q=0$ would explain this. Suppose $F$ is smooth for $q>0$ and tends to $F_{0+}\ne F_0$. The jump adds $(F_0-F_{0+})/N$ to both remainders. The smooth part of the alternating sum is twice the trapezoidal sum over even $n$ minus that over all $n$. For even $m$ their leading integrals cancel, leaving $O(N^{-2})$ in $R_N$. The printed slopes fit this picture. Evaluated directly for 32 cells, $F_0-F_{0+}=-0.0132$ eV; at these cell sizes the slopes still contain $O(N^{-2})$ terms.

Second-order perturbation theory for independent electrons suggests the origin of the jump. Near $q=0$ the edge couples to neighbouring states of its own band with strength proportional to $q$, across energy differences proportional to $q^2$. The ratio of squared coupling to energy difference stays finite, yet at $q=0$ the term is absent because a state is not its own neighbour. This origin was not tested separately in GW.

\subsection{The error of the finite cell}

The mode sum itself changes from $-0.0285$ eV (8 cells) to $-0.0398$ eV (24 cells). From 16 to 24 cells its slope against $1/N$ is $(0.039756-0.036942)\times48=0.135$ eV. Linear extrapolation gives
\begin{equation}
-0.0398-0.135/24=-0.0454\ \mathrm{eV}.
\end{equation}
The 24-cell value thus falls short of its extrapolated limit by 0.0056 eV, ten times the special-displacement remainder. The $q=0$ modes contribute $+0.050/N$ eV, against the sign of the total. The slope is the jump of the diagonal term at $q=0$: multiplied by $N$, that term is $+0.050$ eV at $q=0$ and tends to about $-0.085$ eV as $q\to0^+$. A special displacement replaces the sum over modes; it does not cure a coarse phonon grid.

\subsection{Full amplitude}

At full amplitude the 24-cell runs give $-0.0393$ eV for $+x$ and $-0.0408$ eV for $-x$. Half their difference, 0.0007 eV, comes from odd orders. Their mean, $-0.0401$ eV, differs from the quadratic value $-0.0403$ eV by 0.0003 eV (from unrounded values), the effect of even orders from the fourth on. With these signs a single run is within 3\% of the quadratic mode sum, but that depends on the choice. Starting the Rudin--Shapiro sequence at a shifted index, which is equally admissible, leaves single runs off by up to 15\% through odd orders. The mean of $+x$ and $-x$ stayed within 3\% for all eight choices tried. The run at $-x$ is therefore needed even when the linear term vanishes. The largest displacement is 0.101 \AA, against 0.179 \AA\ when all signs are equal.

For 8 cells, 120 random pairs $\pm x$ give $-0.0274\pm0.0016$ eV in the quadratic regime, consistent with the mode sum $-0.0285$ eV. The same draws at full amplitude give $-0.0274\pm0.0015$ eV, so higher orders are not visible in the mean there. The numerical output below lists the values for the basic sign choice and for cells up to 24.

\section{Failure modes}

\textbf{Divergent adiabatic sums.} Near a parabolic edge the intraband part of (\ref{zpr}) behaves as $\int d^dq\,|g_q|^2\sigma_q^2/q^2$, with $g_q$ now the coupling per unit coordinate. For polar optical modes in three dimensions $g_q\propto1/q$ and $\sigma_q$ is finite, so the integrand after angular integration is $q^{-2}$ and the integral diverges at small $q$. In an unpinned chain, acoustic modes have $g_q\propto q$ and $\sigma_q^2\propto1/q$, which leaves $\int dq/q$. The pinning removes this logarithm here. No choice of signs repairs such a sum; a nonadiabatic treatment of small $q$ is needed.

\textbf{Order of limits.} The theorem concerns the quadratic coefficient. At fixed amplitude in a growing cell, the edge couples to its nearest band neighbour with strength $g_qN^{-1/2}$, across a spacing of order $L^{-2}$, where $L=N^{1/d}$. For $g_q\propto q\sim1/L$ the ratio is $L\,N^{-1/2}$. It grows as $N^{1/2}$ in a chain, where the expansion must eventually fail, and falls as $N^{-1/6}$ in three dimensions, as far as the coupling linear in the displacement is concerned. This assumes a bounded $\sigma_q$, as for optical or pinned modes. Free acoustic modes have $\sigma_q\propto q^{-1/2}$ at $T=0$, which adds a factor $L^{1/2}$, so in three dimensions the ratio stays constant. With thermal amplitudes, $\sigma_q\propto1/q$, the factor is $L$ and the ratio grows as $N^{1/6}$. Terms quadratic in the displacement couple the same states without the factor $q$. For random displacements their strength is of order $N^{-1/2}$, so the ratio is $L^2N^{-1/2}$, with a prefactor one order higher in the amplitude. It grows as $N^{3/2}$ in a chain and as $N^{1/6}$ in three dimensions. For independent electrons in the chain, Rudin--Shapiro signs slow this growth to roughly $N$ but do not remove it. Large three-dimensional cells are thus not shown to be safe either. A difference between checks at two amplitudes signals the onset.

\textbf{Degenerate edges.} Displacement can split a degenerate edge already at first order, and its highest or lowest member is then not an analytic function of $x$. The average over the whole multiplet should be followed instead. States must be identified by their overlap with the undisplaced multiplet if other levels come close.

\textbf{Broken smoothness.} At branch crossings, follow the polarization vectors by continuity instead of by frequency order. A few jumps in $F$ add to $V$ in (\ref{bound}) and are tolerable; a random sign at each $q$ makes $V$ grow with $N$ and voids the bound.

\section*{Numbers as computed}
\begin{verbatim}
site energies A, B (eV): -1.5 1.5
bond-dependent field A, B (eV): -1.0 0.5
hopping 1.5 eV, decay 1.5 1/angstrom
repulsion on-site 3.0 eV, neighbour 1.0 eV
masses A, B (u): 40.0 20.0
spring 8.0, pinning 2.0 eV/angstrom^2
difference step 0.02 sigma
self-energy at mid-gap, pole sum (eV): 0.08333933
self-energy at mid-gap, axis integral (eV): 0.08333933
phonon energies, lowest and highest (eV): 0.01664 0.07326
rms displacement A, B (angstrom): 0.04031 0.04646
8 cells: gap ZPR, all modes (eV): -0.028525
8 cells: gap ZPR, symmetry-reduced (eV): -0.028525
8 cells: largest linear term (eV): 2.0e-13
8 cells: remainder, alternating, direct (eV): -0.001679
8 cells: remainder, alternating, mixed deriv. (eV): -0.001679
8 cells: remainder, equal signs, direct (eV): 0.005576
8 cells: remainder, equal signs, mixed deriv. (eV): 0.005576
8 cells: number of random pairs: 120
8 cells: sampled quadratic ZPR (eV): -0.02742 +- 0.00157
8 cells: sampled full-amplitude ZPR (eV): -0.02739 +- 0.00154
cells | gap ZPR | its q=0 part | remainder alternating | equal (eV)
  8  -0.028525   0.006288  -0.001679   0.005576
 12  -0.034129   0.004194  -0.001187   0.006171
 16  -0.036942   0.003145  -0.000882   0.006460
 24  -0.039756   0.002097  -0.000575   0.006746
24 cells: gap at rest, HF and GW (eV): 3.65494 3.42663
24 cells: GW edge ZPR, valence, conduction (eV): 0.026549 -0.013207
24 cells: gap ZPR in HF (eV): -0.037179
24 cells: gap ZPR in GW, mode sum (eV): -0.039756
24 cells: the same in hartree: -1.4610e-03
24 cells: gap ZPR in GW, special, quadratic (eV): -0.040332
24 cells: special, full amplitude, + (eV): -0.039335
24 cells: special, full amplitude, - (eV): -0.040802
24 cells: mean of + and - (eV): -0.040068
24 cells: largest displacement, special (angstrom): 0.1009
24 cells: largest displacement, all signs + (angstrom): 0.1790
\end{verbatim}
